**Faber-Ziman X-ray weights of hafnia: atomic-number rule and its limits**

The weights $w_{ab}=(2-\delta_{ab})c_ac_bf_af_b/\langle f\rangle^2$ multiply $S_{ab}-1$, where $c_a$ is a number fraction, $f_a$ a form factor, $\langle f\rangle$ its composition average and $S_{ab}$ a partial structure factor. For HfO$_2$ with $f=Z$ they are 81/121, 36/121 and 4/121, or about 0.67, 0.30 and 0.03 for Hf-Hf, Hf-O and O-O. The program asserts that a least-squares solution recovers these weights, and those of zirconia, from the direction-averaged scattering of a random cluster. It also asserts agreement with the analytic hydrogen form factor and the one-electron ZORA energy for $Z=72$, and tests the virial ratio of the nonrelativistic Hf and O atoms. Form factors from scalar-relativistic, exchange-only LDA atoms raise the Hf-Hf weight to 0.79 at 50 nm$^{-1}$, and the program asserts that it exceeds the atomic-number value at every tabulated nonzero $Q$. A coarser basis and grid shift the tabulated weights by less than 0.0001. The output also gives the weights at $Q=0$ for full ionic charge transfer, for oxygen deficiency and for an illustrative real dispersion correction; these shifts do not carry over to larger $Q$.

## Program and output

```python
"""Faber-Ziman X-ray weights of amorphous HfO2 with form factors f = Z.

Result under test: w_ab = (2 - delta_ab) c_a c_b f_a f_b / <f>^2 gives
81/121 (Hf-Hf), 36/121 (Hf-O), 4/121 (O-O) for c = (1/3, 2/3), Z = (72, 8).
c_a: number fraction; f_a: form factor in electrons; <f> = sum_a c_a f_a.
S - 1 = sum w_ab (S_ab - 1), where S_ab are partial structure factors.
Q: scattering wavenumber. Atomic calculations use Hartree atomic units.
"""
from fractions import Fraction
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh

BOHR_NM = constants.physical_constants["Bohr radius"][0] * 1e9
LIGHT_SPEED = 1.0 / constants.fine_structure


def weights(f_metal, f_oxygen, oxygen_per_metal=2):
    """Weights for metal-metal, metal-oxygen and oxygen-oxygen pairs."""
    total = f_metal + oxygen_per_metal * f_oxygen
    p_metal = f_metal / total
    p_oxygen = oxygen_per_metal * f_oxygen / total
    return p_metal**2, 2 * p_metal * p_oxygen, p_oxygen**2


def weights_from_scattering(z_metal, z_oxygen):
    """Recover weights from direction-averaged scattering of a cluster."""
    rng = np.random.default_rng(7)
    n_metal, n_oxygen = 12, 24
    n_atoms = n_metal + n_oxygen
    positions = 0.8 * rng.random((n_atoms, 3))  # nm
    charge = np.array([z_metal] * n_metal + [z_oxygen] * n_oxygen, float)
    cosine, cosine_weight = np.polynomial.legendre.leggauss(40)
    phi = 2 * np.pi * np.arange(80) / 80
    sine = np.sqrt(1 - cosine**2)
    directions = np.stack([np.outer(sine, np.cos(phi)),
                           np.outer(sine, np.sin(phi)),
                           np.outer(cosine, np.ones(80))], axis=-1)
    directions = directions.reshape(-1, 3)
    direction_weight = np.repeat(cosine_weight / 2, 80) / 80
    distance = np.linalg.norm(positions[:, None] - positions[None], axis=-1)
    metal, oxygen = slice(0, n_metal), slice(n_metal, n_atoms)
    c_metal, c_oxygen = n_metal / n_atoms, n_oxygen / n_atoms
    partials, signal = [], []
    for q in np.linspace(5.0, 25.0, 12):  # 1/nm
        amplitude = np.exp(1j * q * directions @ positions.T) @ charge
        intensity = direction_weight @ np.abs(amplitude)**2
        signal.append((intensity / n_atoms - np.mean(charge**2))
                      / np.mean(charge)**2)
        pair = np.sinc(q * distance / np.pi)
        np.fill_diagonal(pair, 0.0)
        partials.append([
            pair[metal, metal].sum() / (n_atoms * c_metal**2),
            pair[metal, oxygen].sum() / (n_atoms * c_metal * c_oxygen),
            pair[oxygen, oxygen].sum() / (n_atoms * c_oxygen**2)])
    solution, _, rank, _ = np.linalg.lstsq(np.array(partials),
                                           np.array(signal), rcond=None)
    assert rank == 3
    return solution


def make_grid(points):
    log_r = np.linspace(np.log(1e-6), np.log(60.0), points)
    return np.exp(log_r), log_r[1] - log_r[0]


def radial_basis(l, ratio, r, step):
    """Normalized even-tempered Gaussians and their radial derivatives."""
    smallest, largest = 0.02, 2e6 / 10**l
    count = int(np.ceil(np.log(largest / smallest) / np.log(ratio))) + 1
    exponent = smallest * ratio**np.arange(count)
    x = r[:, None]
    gauss = np.exp(-exponent * x**2)
    value = x**l * gauss
    slope = (l * x**(l - 1.0) - 2 * exponent * x**(l + 1)) * gauss
    norm = np.sqrt(np.sum(step * x**3 * value**2, axis=0))
    return value / norm, slope / norm


def radial_states(l, basis, potential, r, step, relativistic):
    """Solve the radial Schroedinger or scalar ZORA equation."""
    value, slope = basis
    if relativistic:
        kinetic = LIGHT_SPEED**2 / (2 * LIGHT_SPEED**2 - potential)
    else:
        kinetic = np.full_like(r, 0.5)
    dr = step * r
    hamiltonian = slope.T @ ((kinetic * r**2 * dr)[:, None] * slope)
    hamiltonian += l * (l + 1) * (
        value.T @ ((kinetic * dr)[:, None] * value))
    hamiltonian += value.T @ ((potential * r**2 * dr)[:, None] * value)
    overlap = value.T @ ((r**2 * dr)[:, None] * value)
    energy, coefficient = eigh(hamiltonian, overlap)
    return energy, value @ coefficient


def solve_atom(z, occupations, ratio=2.0, points=2000, relativistic=True):
    """Spherical exchange-only LDA atom: grid, radial density, -V/T."""
    r, step = make_grid(points)
    dr = step * r
    bases = {l: radial_basis(l, ratio, r, step) for l in occupations}
    effective_z = 1 + (z - 1) / (1 + 0.6 * z**(1 / 3) * r)**2
    screening = (z - effective_z) / r
    converged = False
    for _ in range(500):
        potential = -z / r + screening
        shell = np.zeros_like(r)
        band_energy = 0.0
        for l, electrons in occupations.items():
            energy, orbital = radial_states(l, bases[l], potential, r, step,
                                            relativistic)
            for k, number in enumerate(electrons):
                shell += number * r**2 * orbital[:, k]**2
                band_energy += number * energy[k]
        inner = cumulative_trapezoid(shell * r, dx=step, initial=0)
        outer = cumulative_trapezoid(shell, dx=step, initial=0)
        hartree = inner / r + outer[-1] - outer
        density = shell / (4 * np.pi * r**2)
        exchange = -(3 * density / np.pi)**(1 / 3)
        change = hartree + exchange - screening
        if np.max(np.abs(r * change)) < 1e-6:
            converged = True
            break
        screening = screening + 0.2 * change
    assert converged, "atomic self-consistency not reached"
    kinetic_energy = band_energy - np.sum(dr * shell * potential)
    potential_energy = np.sum(
        dr * shell * (-z / r + 0.5 * hartree + 0.75 * exchange))
    return r, dr, shell, -potential_energy / kinetic_energy


def form_factor(r, dr, shell, q_nm):
    q = np.atleast_1d(q_nm) * BOHR_NM
    return np.sinc(np.outer(q, r) / np.pi) @ (shell * dr)


# Exact arithmetic against an explicit scattering experiment on a cluster
exact = weights(Fraction(72), Fraction(8))
hafnia = np.array([float(w) for w in exact])
zirconia = np.array(weights(40.0, 8.0))
recovered = weights_from_scattering(72, 8)
recovered_zr = weights_from_scattering(40, 8)
assert np.allclose(recovered, hafnia, atol=1e-8)
assert np.allclose(recovered_zr, zirconia, atol=1e-8)
assert abs(recovered.sum() - 1) < 1e-8
assert np.allclose(hafnia, [0.67, 0.30, 0.03], atol=0.005)

# Form-factor quadrature against the analytic hydrogen 1s result
q_table = np.array([0.0, 20.0, 50.0, 100.0, 150.0, 200.0])  # 1/nm
r_test, step_test = make_grid(2000)
hydrogen = form_factor(r_test, step_test * r_test,
                       4 * r_test**2 * np.exp(-2 * r_test), q_table)
hydrogen_exact = (1 + (q_table * BOHR_NM)**2 / 4)**-2
assert np.allclose(hydrogen, hydrogen_exact, atol=1e-6)

# Relativistic solver against the one-electron ZORA energy for Z = 72;
# the tolerance allows for the nuclear singularity in a Gaussian basis
ion_energy = radial_states(0, radial_basis(0, 2.0, r_test, step_test),
                           -72 / r_test, r_test, step_test, True)[0][0]
dirac = LIGHT_SPEED**2 * (np.sqrt(1 - (72 / LIGHT_SPEED)**2) - 1)
zora = dirac / (1 + dirac / (2 * LIGHT_SPEED**2))
assert abs(ion_energy / zora - 1) < 5e-3

# Neutral atoms: electrons in successive shells of each angular momentum
hf_shells = {0: [2] * 6, 1: [6] * 4, 2: [10, 10, 2], 3: [14]}
o_shells = {0: [2, 2], 1: [4]}


def atomic_form_factors(**options):
    hf = solve_atom(72, hf_shells, **options)
    oxygen = solve_atom(8, o_shells, **options)
    return (form_factor(*hf[:3], q_table), form_factor(*oxygen[:3], q_table),
            hf[3], oxygen[3])


f_hf, f_o, _, _ = atomic_form_factors()
coarse_hf, coarse_o, _, _ = atomic_form_factors(ratio=2.4, points=1400)
nonrel_hf, nonrel_o, virial_hf, virial_o = atomic_form_factors(
    relativistic=False)
assert abs(virial_hf - 2) < 1e-3 and abs(virial_o - 2) < 1e-3
w_q = np.array(weights(f_hf, f_o))
basis_shift = np.max(np.abs(w_q - np.array(weights(coarse_hf, coarse_o))))
relativity_shift = np.max(np.abs(
    w_q - np.array(weights(nonrel_hf, nonrel_o))))
assert basis_shift < 1e-3
assert np.all(f_o[1:] / f_hf[1:] < 8 / 72)  # oxygen has decayed faster
assert np.all(w_q[0, 1:] > hafnia[0])

ionic = weights(68.0, 10.0)
deficient = weights(72.0, 8.0, 1.9)
dispersion = weights(72.0 - 5.0, 8.0)


def show(label, values):
    print(f"{label}: " + ", ".join(f"{float(v):.4f}" for v in values))


print("Weights are dimensionless; order: M-M, M-O, O-O")
print("Hafnia Z (electrons): Hf 72, O 8; fractions 1/3, 2/3")
print(f"Mean Z of hafnia: {(72 + 2 * 8) / 3:.4f} electrons")
show("Shares p_Hf, p_O", [72 / 88, 16 / 88])
print("Exact hafnia weights: " + ", ".join(str(w) for w in exact))
show("Hafnia weights, f = Z", hafnia)
show("Recovered from cluster scattering", recovered)
print(f"Largest recovery error: {np.max(abs(recovered - hafnia)):.1e}")
show("Zirconia weights, Z = 40 and 8", zirconia)
print("Neutral atoms, scalar-relativistic exchange-only LDA:")
print("Q (1/nm) | f_Hf, f_O (electrons) | f_O/f_Hf | weights")
for k, q_value in enumerate(q_table):
    print(f"{q_value:5.0f} | {f_hf[k]:.2f}, {f_o[k]:.3f} | "
          f"{f_o[k] / f_hf[k]:.4f} | "
          + ", ".join(f"{w:.3f}" for w in w_q[:, k]))
print(f"Largest weight shift, coarse basis and grid: {basis_shift:.1e}")
print(f"Largest weight shift, no relativity: {relativity_shift:.1e}")
print(f"Virial ratio -V/T, nonrelativistic Hf: {virial_hf:.6f}")
print(f"Virial ratio -V/T, nonrelativistic O: {virial_o:.6f}")
print(f"One-electron Z=72 energy, basis: {ion_energy:.2f} hartree")
print(f"One-electron Z=72 energy, analytic: {zora:.2f} hartree")
show("Ionic limit Hf4+, O2- at Q=0 (68, 10 electrons)", ionic)
show("Oxygen-deficient HfO1.9, f = Z", deficient)
show("Illustrative Hf dispersion of -5 electrons", dispersion)
print("checks complete")
```

Printed output:

```
Weights are dimensionless; order: M-M, M-O, O-O
Hafnia Z (electrons): Hf 72, O 8; fractions 1/3, 2/3
Mean Z of hafnia: 29.3333 electrons
Shares p_Hf, p_O: 0.8182, 0.1818
Exact hafnia weights: 81/121, 36/121, 4/121
Hafnia weights, f = Z: 0.6694, 0.2975, 0.0331
Recovered from cluster scattering: 0.6694, 0.2975, 0.0331
Largest recovery error: 2.5e-15
Zirconia weights, Z = 40 and 8: 0.5102, 0.4082, 0.0816
Neutral atoms, scalar-relativistic exchange-only LDA:
Q (1/nm) | f_Hf, f_O (electrons) | f_O/f_Hf | weights
    0 | 72.00, 8.000 | 0.1111 | 0.669, 0.298, 0.033
   20 | 63.60, 6.246 | 0.0982 | 0.699, 0.274, 0.027
   50 | 47.73, 3.015 | 0.0632 | 0.788, 0.199, 0.013
  100 | 30.11, 1.577 | 0.0524 | 0.819, 0.172, 0.009
  150 | 20.73, 1.218 | 0.0587 | 0.801, 0.188, 0.011
  200 | 16.21, 0.922 | 0.0568 | 0.806, 0.183, 0.010
Largest weight shift, coarse basis and grid: 8.9e-05
Largest weight shift, no relativity: 4.9e-03
Virial ratio -V/T, nonrelativistic Hf: 2.000004
Virial ratio -V/T, nonrelativistic O: 2.000000
One-electron Z=72 energy, basis: -3025.34 hartree
One-electron Z=72 energy, analytic: -3026.58 hartree
Ionic limit Hf4+, O2- at Q=0 (68, 10 electrons): 0.5971, 0.3512, 0.0517
Oxygen-deficient HfO1.9, f = Z: 0.6818, 0.2879, 0.0304
Illustrative Hf dispersion of -5 electrons: 0.6516, 0.3112, 0.0372
checks complete
```
